# Why phonon polaritons outdo metal surface plasmons in room-temperature near-field heat transfer

Two flat plates face each other in vacuum at 300 K, one slightly warmer, with a gap of 10 nm. Ordinary radiation carries at most the blackbody conductance, $4\sigma T^3=6.1$ W/(m² K). In the model below, silicon carbide plates exchange about 9400 W/(m² K), through lattice vibrations coupled to the field at their surfaces. Gold also has a surface resonance, its plasmon, and by the optical measure derived here it is the stronger of the two. Yet it carries almost none of gold's heat.

The answer lies in the frequency of the resonance, not in its being a phonon or a plasmon. A metal also has another channel, so carrying more heat than a metal's surface plasmon and carrying more than the metal as a whole are separate matters.

## Heat flow through a narrow gap

Take two identical, isotropic half-spaces, $z<0$ and $z>d$, each in local equilibrium, with a local permittivity $\varepsilon(\omega)$. Fields vary as $e^{i\mathbf k\cdot\mathbf x-i\omega t}$, with $\mathbf k$ parallel to the surfaces. The important wavevectors are of order $1/d\gg\omega/c$, so electrostatics suffices at first.

Let a potential of unit amplitude fall on the surface $z=0$ from the vacuum side. Outside, $\phi=e^{kz}+Ce^{-kz}$; inside, $\phi=te^{kz}$. Continuity of $\phi$ and of the normal displacement gives $1+C=t$ and $1-C=\varepsilon t$. Hence
$$C=-r,\qquad r=\frac{\varepsilon-1}{\varepsilon+1}.$$

In the gap, $\phi=P_1e^{-kz}+P_2e^{-k(d-z)}$. Each amplitude is spontaneous noise plus reflection. With $s=e^{-kd}$,
$$P_1=N_1-rsP_2,\qquad P_2=N_2-rsP_1 .$$
For noise from body 1 alone, $P_2=-rsP_1$ and $P_1=N_1/(1-r^2s^2)$.

The energy flux is $\phi\,\partial_tD_z$: since $\nabla\cdot\mathbf D=0$ in the gap, its divergence is $-\mathbf E\cdot\partial_t\mathbf D$, the loss rate of field energy. Write $a_1=P_1e^{-kz}$ and $a_2=P_2e^{-k(d-z)}$, so that $D_z=\epsilon_0k(a_1-a_2)$. The time average is
$$S=\tfrac12\omega\epsilon_0k\,\mathrm{Im}[(a_1+a_2)^*(a_1-a_2)]=-\omega\epsilon_0k\,s\,\mathrm{Im}(P_1^*P_2)=\omega\epsilon_0k\,s^2|P_1|^2\,\mathrm{Im}\,r .$$

The noise strength follows from the fluctuation-dissipation theorem. A probe charge sheet $\sigma$ at the surface produces $\sigma/(2\epsilon_0k)$, and the body adds $-r\sigma/(2\epsilon_0k)$. The coupling energy is $\sigma\phi$, so the force conjugate to $\phi$ is $-\sigma$ and the susceptibility is $\chi=r/(2\epsilon_0k)$. The theorem gives
$$\langle\phi^2\rangle=\int_0^\infty\frac{d\omega}{2\pi}\,\frac{4\Theta}{\omega}\,\mathrm{Im}\,\chi,\qquad \Theta=\frac{\hbar\omega}{e^{x}-1},\quad x=\frac{\hbar\omega}{k_BT}.$$
Zero-point terms cancel between the two directions and are omitted. An oscillation of amplitude $N_1$ has mean square $|N_1|^2/2$, so per interval $d\omega/2\pi$ one inserts $|N_1|^2=4\Theta\,\mathrm{Im}\,r/(\omega\epsilon_0k)$. The flux per mode becomes $\Theta\mathcal T$, with
$$\mathcal T=\frac{4(\mathrm{Im}\,r)^2s^2}{|1-r^2s^2|^2}.$$

The reverse flow has the same $\mathcal T$ and the other temperature. There are $d^2k/(2\pi)^2=k\,dk/2\pi$ modes per area. Differentiating $\Theta$ with respect to $T$ gives the conductance
$$h=\int_0^\infty\frac{d\omega}{2\pi}k_Bf(x)\int_0^\infty\frac{k\,dk}{2\pi}\mathcal T,\qquad f=\frac{x^2e^x}{(e^x-1)^2}=\left[\frac{x/2}{\sinh(x/2)}\right]^2 .$$
In terms of the mean quantum number $n=1/(e^x-1)$, $f=x^2n(n+1)$. It tends to 1 for $x\ll1$ and to $x^2e^{-x}$ for $x\gg1$.

## One formula for phonons and plasmons

A polar crystal with one infrared-active vibration has
$$\varepsilon=\varepsilon_\infty\frac{\omega_{LO}^2-\Omega}{\omega_{TO}^2-\Omega},\qquad \Omega=\omega^2+i\gamma\omega .$$
A Drude metal is the case $\varepsilon_\infty=1$, $\omega_{TO}=0$, $\omega_{LO}=\omega_p$. Insert this in $r$ and multiply through by $\omega_{TO}^2-\Omega$:
$$r=\frac{\varepsilon_\infty\omega_{LO}^2-\omega_{TO}^2-(\varepsilon_\infty-1)\Omega}{(\varepsilon_\infty+1)(\omega_s^2-\Omega)},\qquad \omega_s^2=\frac{\varepsilon_\infty\omega_{LO}^2+\omega_{TO}^2}{\varepsilon_\infty+1}.$$
Writing $\Omega=\omega_s^2-(\omega_s^2-\Omega)$ in the numerator separates a constant from a pole:
$$r=r_\infty+\frac{A}{\omega_s^2-\omega^2-i\gamma\omega},\qquad r_\infty=\frac{\varepsilon_\infty-1}{\varepsilon_\infty+1},$$
$$A=\frac{\varepsilon_\infty\omega_{LO}^2-\omega_{TO}^2-(\varepsilon_\infty-1)\omega_s^2}{\varepsilon_\infty+1}=\frac{2\varepsilon_\infty(\omega_{LO}^2-\omega_{TO}^2)}{(\varepsilon_\infty+1)^2}.$$
For the metal, $r_\infty=0$ and $A=\omega_s^2=\omega_p^2/2$.

## Two coupled oscillators at each wavevector

Near a narrow resonance let $\delta=\omega_s-\omega$, $b=\gamma/2$ and $a=A/(2\omega_s)$. Then $\omega_s^2-\omega^2-i\gamma\omega\approx2\omega_s(\delta-ib)$, so
$$r\approx r_\infty+\frac{a}{\delta-ib},\qquad \mathrm{Im}\,r=\frac{ab}{|\delta-ib|^2}.$$
The factors of $1-r^2s^2$ are
$$1\mp rs=(1\mp r_\infty s)\frac{\delta\mp g_\pm-ib}{\delta-ib},\qquad g_\pm=\frac{as}{1\mp r_\infty s}.$$
The resonances of the two surfaces thus split into a pair, separated by $g_++g_-=2G$ with $G=as/(1-r_\infty^2s^2)$. Inserting the factors in $\mathcal T$ cancels $|\delta-ib|^4$:
$$\mathcal T=\frac{4b^2G^2}{[(\delta-g_+)^2+b^2][(\delta+g_-)^2+b^2]} .$$
This is a product of two Lorentzians. Under convolution their half-widths add, so the integral over $\delta$ of the product of the unit-area functions is $(1/\pi)\,2b/(4G^2+4b^2)$. Each unit-area function contains $b/\pi$, so removing these factors gives
$$\int\frac{d\omega}{2\pi}\mathcal T=\frac{4b^2G^2}{2\pi}\,\frac{\pi^2}{b^2}\,\frac{b}{2\pi(G^2+b^2)}=\frac{\gamma}{2}\,\frac{G^2}{G^2+\gamma^2/4}.$$

When $G\gg\gamma/2$, energy passes between the surfaces faster than it is lost, and damping sets the rate at which the baths feed and drain the pair. When $G\ll\gamma/2$, transfer across the gap is the bottleneck.

For gold the splitting can be comparable to $\omega_s$, so the narrow-line step needs support. With $r=\omega_s^2/(\omega_s^2-\Omega)$, the relation $P_1=-rsP_2$ is the equation of coupled oscillators:
$$\ddot x_1+\gamma\dot x_1+\omega_s^2x_1+Kx_2=\xi_1,\qquad K=\omega_s^2s,$$
and the same with 1 and 2 exchanged. Take unit mass and classical white noise. In the steady state $\langle x_1\dot x_2\rangle=-\langle x_2\dot x_1\rangle\equiv q$ and $\langle x_i\dot x_i\rangle=0$. Stationarity of $\langle\dot x_1\dot x_2\rangle$ then gives $\langle\dot x_1\dot x_2\rangle=0$. Stationarity of $\langle x_1\dot x_2\rangle$ and $\langle x_2\dot x_1\rangle$ gives
$$0=-\gamma q-\omega_s^2\langle x_1x_2\rangle-K\langle x_1^2\rangle,\qquad 0=\gamma q-\omega_s^2\langle x_1x_2\rangle-K\langle x_2^2\rangle .$$
Their difference is $K(\langle x_1^2\rangle-\langle x_2^2\rangle)=-2\gamma q$. Stationarity of $\langle x_i\dot x_i\rangle$ gives $\langle\dot x_i^2\rangle=\omega_s^2\langle x_i^2\rangle+K\langle x_1x_2\rangle$. The power delivered to oscillator 2 is $J=-Kq$, so
$$\langle\dot x_1^2\rangle-\langle\dot x_2^2\rangle=\frac{2\gamma\omega_s^2}{K^2}J .$$
The baths supply $J=\gamma(k_BT_1-\langle\dot x_1^2\rangle)$ and $-J=\gamma(k_BT_2-\langle\dot x_2^2\rangle)$. Subtracting these and using the previous line,
$$J=k_B(T_1-T_2)\,\frac{\gamma}{2}\,\frac{K^2}{K^2+\gamma^2\omega_s^2}.$$
Since $G=K/(2\omega_s)$ here, this is the same result without a narrow-line approximation. For $\gamma=0.1\,\omega_s$ and $s=0.4$, a numerical frequency integral of $\mathcal T$ agreed with the heat flow from the oscillator covariances to within one part in $10^5$.

## Summing over wavevectors

If $f$ varies little over the split line, it may be evaluated at $\omega_s$. Put $u=2kd$, so $k\,dk/2\pi=u\,du/(8\pi d^2)$, and define
$$Q=\frac{2a}{\gamma}=\frac{A}{\omega_s\gamma}.$$
With $r_\infty$ neglected, $G^2/(G^2+\gamma^2/4)=1/(1+e^u/Q^2)$. For $Q<1$ expand in powers of $Q^2e^{-u}$ and use $\int_0^\infty ue^{-mu}du=1/m^2$:
$$F(Q)=\int_0^\infty\frac{u\,du}{1+e^u/Q^2}=\sum_{m\ge1}\frac{(-1)^{m+1}Q^{2m}}{m^2}=-\mathrm{Li}_2(-Q^2).$$
Analytic continuation extends the last form to larger $Q$. Therefore
$$\boxed{h_{\rm res}=k_Bf\!\left(\frac{\hbar\omega_s}{k_BT}\right)\frac{\gamma F(Q)}{16\pi d^2}}$$

For large $Q$, the integrand is $u$ times a Fermi step at $u=2\ln Q$, and the Sommerfeld expansion gives $F\approx2\ln^2Q+\pi^2/6$. The modes with $k<\ln Q/d$ are strongly coupled, and each conducts $k_Bf\gamma/2$. The background replaces $e^u$ by $e^u(1-r_\infty^2e^{-u})^2$; below the step this changes the integrand by terms of order $1/Q^2$, and $F$ by order $\ln^2Q/Q^2$.

In the opposite limit, $Q\ll1$, without a background and with $f$ still nearly constant over the line, $F\approx Q^2$ and $h_{\rm res}\propto A^2/(\omega_s^2\gamma)$: more damping then reduces the transfer.

## Silicon carbide and gold

Take rough values for cubic silicon carbide: $\varepsilon_\infty=6.7$, $\hbar\omega_{LO}=120$ meV, $\hbar\omega_{TO}=98$ meV, $\hbar\gamma=0.6$ meV. Then
$$\hbar\omega_s=\sqrt{\frac{6.7(120)^2+98^2}{7.7}}=117.4\ \text{meV},\qquad Q=\frac{1084}{117.4\times0.6}=15.4,$$
where 1084 meV² is $\hbar^2A$. This gives $F=16.6$; including the background changes it by about 0.3%. With $\gamma=9.12\times10^{11}$ s⁻¹ and $d=10$ nm, the optical part, $h_{\rm res}$ with $f=1$, is $4.15\times10^4$ W/(m² K). At 300 K, $x=4.54$ and $f=0.225$, so $h_{\rm res}=9.3\times10^3$ W/(m² K). The resonance is only thinly occupied, with $n$ about 0.011, but $x^2n(n+1)$ is not small.

For gold take a rough Drude model with $\hbar\omega_p=9$ eV and $\hbar\gamma=40$ meV. The surface plasmon lies at 6.36 eV, with $Q=159$ and $F=53$. The damping is 67 times that of silicon carbide and $F$ is 3.2 times larger, so gold's optical part is larger by a factor of 213. But $x=246$ and $f=7.5\times10^{-103}$.

Two controls separate cause from coincidence, both at a fixed 10 nm gap. First, set $f=1$ in gold's spectrum above 1 eV. The retarded p-polarized integral (defined below) is then $8.8\times10^6$ W/(m² K); with the true $f$ it is $1.5\times10^{-12}$, nearly all of it from just above the 1 eV limit and not from the plasmon. The optical coupling is ample, and the missing factor is thermal.

Second, keep gold's $Q$ but move the plasmon to 117.4 meV, scaling the damping with the frequency. The electrostatic integral gives $3.7\times10^4$ W/(m² K), four times the silicon carbide value. In this local model an infrared plasmon can thus beat the phonon. The damping assumed here, 0.74 meV, is well below that usual in heavily doped semiconductors, so the number is a control and not a prediction for a material.

## What the frozen thermal factor misses

Moving the same plasmon to 0.5 and 1 eV reduces the electrostatic result to 59 and 6.4 W/(m² K). That is a steep fall, but far gentler than $e^{-x}$. The reason is the lower coupled mode, $\omega_-^2=\omega_s^2(1-s)\approx\omega_s^2kd$ for small $kd$, which reaches thermal frequencies.

Near this mode the Drude transmission
$$\mathcal T=\frac{4\omega_s^4\gamma^2\omega^2s^2}{|\omega_s^2(1-s)-\Omega|^2\,|\omega_s^2(1+s)-\Omega|^2}$$
has a second factor close to $(2\omega_s^2s)^2$. What remains is a Lorentzian of unit height and half-width $\gamma/2$, whose integral over $d\omega/2\pi$ is $\gamma/4$. With $kd=\omega^2/\omega_s^2$, $k\,dk=2\omega^3d\omega/(\omega_s^4d^2)$, and
$$h_-\approx\frac{k_B\gamma}{4\pi d^2}\left(\frac{k_BT}{\hbar\omega_s}\right)^4\int_0^\infty x^3f\,dx,\qquad\int_0^\infty x^3f\,dx=5\int_0^\infty\frac{x^4dx}{e^x-1}=120\,\zeta(5)\approx124 .$$
For $\hbar\omega_s=1$ eV, $\hbar\gamma=1000/159.1=6.3$ meV and $k_BT=25.85$ meV, this is about 5.8 W/(m² K), most of the computed 6.4. In the electrostatic model, when $\hbar\gamma$ is well below $k_BT$, the remainder of a high-frequency plasmon therefore varies as $\gamma(T/\omega_s)^4$, not exponentially. Stronger damping weakens the dependence on temperature: for $\hbar\omega_s=1$ eV at 300 K the exponent of $T$ is 4.0 at $\hbar\gamma=6.3$ meV, 3.7 at 30 meV and 3.0 at 300 meV.

A real metal need not follow this law. Well below $\omega_p$ and for weak damping, the field inside the metal decays at a rate $\kappa_2$ with $\kappa_2^2=k^2-\varepsilon\omega^2/c^2\approx k^2+\omega_p^2/c^2$, so electrostatics also requires $k\gg\omega_p/c$. In the 1 eV example $x^3f$ peaks near $x=5$, where $k\approx1.7\times10^6$ m⁻¹, while $\omega_p/c\approx7\times10^6$ m⁻¹. That example therefore illustrates the electrostatic model only: with retardation its p part is about 13 W/(m² K) and varies roughly as $T^{2.7}$.

For gold the failure is more severe. At $\hbar\omega_-=k_BT$ the lower mode would need $k=(1/246)^2/d\approx1.7\times10^3$ m⁻¹, far below $\omega/c\approx1.3\times10^5$ m⁻¹. Retardation must be included.

## The heat that gold does carry

With retardation, evanescent fields decay as $e^{-\kappa z}$, where $\kappa^2=k^2-\omega^2/c^2$. For s polarization the electric field lies in the surface. Repeating the flux calculation for $E=E_1e^{-\kappa z}+E_2e^{-\kappa(d-z)}$, with $E_2=r_ss\,E_1$ and now $s=e^{-\kappa d}$, gives
$$S=\frac{1}{2\omega\mu_0}\mathrm{Im}(E^*\partial_zE)=\frac{\kappa}{\omega\mu_0}s^2|E_1|^2\,\mathrm{Im}\,r_s .$$
A probe current sheet $j$ yields a reflected vector potential $\mu_0r_sj/(2\kappa)$. The theorem then gives a noise $|E|^2=4\Theta\omega\mu_0\,\mathrm{Im}\,r_s/\kappa$, and the product is again $4\Theta(\mathrm{Im}\,r_s)^2s^2$. Multiple reflections restore the same denominator. Exchanging electric and magnetic quantities in the vacuum gap gives the p-polarized result with its Fresnel coefficient, $r_p=(\varepsilon\kappa-\kappa_2)/(\varepsilon\kappa+\kappa_2)$.

For s polarization,
$$r_s=\frac{\kappa-\kappa_2}{\kappa+\kappa_2},\qquad \kappa_2^2=\kappa^2-(\varepsilon-1)\frac{\omega^2}{c^2}.$$
As $d\to0$, use $\mathrm{Im}\,r_s=-2\kappa\,\mathrm{Im}\,\kappa_2/|\kappa+\kappa_2|^2$ and $1-r_s^2=4\kappa\kappa_2/(\kappa+\kappa_2)^2$ to find
$$\mathcal T_s\to\frac{(\mathrm{Im}\,\kappa_2)^2}{|\kappa_2|^2}.$$
At large $\kappa$ this falls as $\kappa^{-4}$, so the integral over $\kappa\,d\kappa$ converges. In this local model the s channel approaches a finite value, while the resonant channel grows as $1/d^2$.

The retarded evanescent conductances, in W/(m² K), are:

| Gap | SiC p | SiC s | gold p | gold s |
|---|---|---|---|---|
| 10 nm | 9440 | 32 | 7.9 | 1640 |
| 30 nm | 1065 | 30 | 2.6 | 616 |
| 100 nm | 107 | 26 | 0.79 | 80 |

At 10 nm the silicon carbide p value, equal to 0.94 W/(cm² K), lies about 1% above the resonance formula, and 99% of it falls between the TO and LO frequencies. It is about 1200 times gold's entire p-polarized part, even if all of that is credited to plasmons. Comparing totals (p plus s for both materials), silicon carbide leads by a factor of 5.7 at 10 nm, 1.8 at 30 nm and 1.7 at 100 nm, with a dip to about 1.4 between 50 and 70 nm. Its p part alone exceeds gold's total by 5.7, 1.7 and 1.3 at the three listed gaps. Gold's heat travels mainly in nonresonant, low-frequency s fields, which need no occupied ultraviolet mode.

## How far the example can be trusted

The material values are rough but of the usual size for cubic silicon carbide and for gold in the infrared. Interband transitions in real gold pull its surface plasmon down to roughly 2.5 eV; there $f$ is still about $10^{-38}$. The weaker assumption is local conduction: the rough electron mean free path, 23 nm, exceeds the gap. Electrons within a depth $d$ of the surface strike it at a rate of order $v_F/d$. Adding this as a crude extra scattering rate raises the damping to 132 meV and gold's s part to 2300 W/(m² K), which lowers the 10 nm advantage to about 4. At wider gaps the lead is not robust. The same extra rate leaves factors of 1.3, 1.1 and 1.4 at 30, 50 and 100 nm. A gold damping of 70 meV gives 1.3, 1.0 and 1.1, while 27 meV gives 2.3, 1.9 and 2.3. This shows the sensitivity to damping but does not replace a nonlocal calculation.

For silicon carbide, doubling the damping raises the resonance formula by only 20%, because $F$ falls as $\gamma$ grows and offsets most of the prefactor's increase. The cutoff wavevector times the lattice constant is 0.12, so a continuum is reasonable. With one plate 30 K hotter, the mean conductance of the resonance is 13% above its value at 300 K. Electron tunnelling through a 5 eV barrier is negligible at this gap, with an exponential factor of order $10^{-100}$. Air is not negligible: in the free-molecular estimate, 0.6 Torr already carries 1% of the silicon carbide heat. Propagating waves, omitted from the table, add at most 6.1 W/(m² K), less than 8% of either material's total at any gap listed.

Real plates are also rough and never perfectly parallel. Since the resonant part varies as $d^{-2}$, a 1 nm error in a 10 nm gap changes it by about 20%. For room-temperature transfer between smooth plates about 10 nm apart, these examples favour a surface resonance with an energy of a few $k_BT$, whether lattice or electrons provide it. The least damping is not the best: at fixed $A$ and $\omega_s$ the boxed formula is largest near $Q=4.5$. The background of silicon carbide moves this optimum to about 3.9, and the full p integral at 10 nm has a broad maximum of about $1.23\times10^4$ W/(m² K) for damping near 2 to 2.5 meV. The numerical output lists the main computed values.

## Table of computed values

```
temperature 300 K, kB*T = 25.85 meV
main gap 10 nm
SiC input: eps_inf 6.7, LO 120 meV, TO 98 meV, damping 0.6 meV
gold input: plasma 9.0 eV, damping 40 meV
surface resonance: SiC 117.4 meV, gold 6.364 eV
x = energy/(kB*T): SiC 4.54, gold 246.2
thermal factor f: SiC 0.225, gold 7.5e-103
SiC strength A = 1084 meV^2, r_inf = 0.740
Q: SiC 15.39, gold 159.1
F(Q): SiC 16.59, gold 53.05
SiC F with background 16.64, log form 16.59
damping rate: SiC 9.116e+11 1/s, gold 6.077e+13 1/s
optical part (f=1): SiC 4.153e+04 W/(m^2 K)
optical part (f=1): gold 8.854e+06 W/(m^2 K)
optical part ratio gold/SiC 213
SiC resonance formula 9.334e+03 W/(m^2 K)
SiC retarded p integral 9.440e+03 W/(m^2 K) = 0.944 W/(cm^2 K)
formula/integral for SiC 0.989
share of SiC p heat between TO and LO 99.2 %
gap 10 nm, SiC: p 9.440e+03, s 3.216e+01 W/(m^2 K)
gap 10 nm, gold: p 7.947e+00, s 1.644e+03 W/(m^2 K)
gap 10 nm, total SiC/gold 5.73
gap 30 nm, SiC: p 1.065e+03, s 3.040e+01 W/(m^2 K)
gap 30 nm, gold: p 2.645e+00, s 6.162e+02 W/(m^2 K)
gap 30 nm, total SiC/gold 1.77
gap 100 nm, SiC: p 1.070e+02, s 2.619e+01 W/(m^2 K)
gap 100 nm, gold: p 7.930e-01, s 7.964e+01 W/(m^2 K)
gap 100 nm, total SiC/gold 1.66
gold p above 1 eV, true occupation 1.5e-12 W/(m^2 K)
gold p above 1 eV, f set to 1: 8.777e+06 W/(m^2 K)
plasmon with Q of gold moved to 0.117 eV: 3.745e+04 W/(m^2 K)
plasmon with Q of gold moved to 0.500 eV: 5.902e+01 W/(m^2 K)
plasmon with Q of gold moved to 1.000 eV: 6.444e+00 W/(m^2 K)
bound on propagating waves (blackbody) 6.12 W/(m^2 K)
thermal factor at 2.5 eV (interband shift) 9.4e-39
gold: rough Fermi speed 1.4e+06 m/s, mean free path 23 nm
gold damping with surface scattering 132 meV
gold s part with surface scattering 2.303e+03 W/(m^2 K)
SiC cutoff wavevector 0.273 1/nm, times 0.44 nm lattice constant = 0.12
tunnelling exponent, 5 eV barrier: 10^(-100)
air pressure carrying 1 % of SiC p heat 0.61 Torr
secant/tangent conductance for 30 K difference 1.132
SiC formula with doubled damping 1.120e+04 W/(m^2 K)
```
